# Two-state solvent dipoles and the Cooper–Harrison catastrophe

A layer of solvent dipoles between a charged metal and its counter-charge acquires a negative capacity if the dipoles are turned by the field $\sigma/\varepsilon_0$ of the charges alone and respond strongly enough. This is the Cooper–Harrison catastrophe. The seven problems below derive it, remove it by restoring the field of the dipoles themselves, and apply the result to a model of water on Ag(111) in which one orientation is chemically preferred.

## Conventions

- The $z$ axis points from the metal into the solution. The metal surface at $z=0$ carries the charge $\sigma$ per area, and the counter-charge $-\sigma$ per area lies in the plane $z=d$.
- Between the planes there are $N$ dipoles per area. Each has the normal component $+p$ (pointing away from the metal) or $-p$ (pointing towards it), with $p>0$.
- The net orientation is $m=(N_+-N_-)/N$, where $N_\pm$ count the two states per area. The dipole moment per area is $Npm$.
- The dipoles are smeared out uniformly over the thickness $d$. Their moments are rigid, so the layer has no other polarisability.
- The potential drop is $\Delta\phi=\phi(0)-\phi(d)$. The differential capacity per area is $C=d\sigma/d\Delta\phi$, taken at fixed $N$, $p$, $d$ and temperature $T$, with the dipoles in equilibrium at each charge.
- $k$ is the Boltzmann constant. The dimensionless coupling is
$$g=\frac{Np^2}{\varepsilon_0 d\,kT}.$$

## Problem 1: The potential drop

Express $\Delta\phi$ through $\sigma$ and $m$.

**Solution.** The smeared layer has the polarisation $P=Npm/d$. Gauss's law for the displacement gives $\varepsilon_0E+P=\sigma$ between the planes, so the mean field is

$$E=\frac{1}{\varepsilon_0}\left(\sigma-\frac{Npm}{d}\right).$$

It is uniform, and integration from $0$ to $d$ gives

$$\Delta\phi=Ed=\frac{\sigma d-Npm}{\varepsilon_0}.\tag{1}$$

Dipoles that point away from the metal ($m>0$) lower $\Delta\phi$. The term $-Npm/(\varepsilon_0d)$ in $E$ is the depolarising field.

## Problem 2: The orientation in a given field

A field $F$ along $z$ acts on each dipole, and the two orientations have no other energy difference. Find $m$ and its response to $F$.

**Solution.** The energy of a dipole in the field is $-pF$ in the state $+p$ and $+pF$ in the state $-p$. With Boltzmann weights,

$$m=\frac{e^{pF/kT}-e^{-pF/kT}}{e^{pF/kT}+e^{-pF/kT}}=\tanh\frac{pF}{kT}.\tag{2}$$

Differentiation gives

$$\frac{dm}{dF}=\frac{p}{kT}\,\mathrm{sech}^2\frac{pF}{kT}.$$

The response is largest at $m=0$, where both states are equally filled. It vanishes as $|m|\to1$, where no dipoles are left to turn.

What remains is to choose $F$. Problems 3 and 4 make two different choices and keep equation (1) unchanged.

## Problem 3: The catastrophe

Let the dipoles feel the field of the charged planes alone, $F=\sigma/\varepsilon_0$.

(a) Find $1/C$.
(b) Find the charges at which $C$ is negative.
(c) Evaluate the result for a model water layer at 300 K with the assumed values $N=$ 10¹⁵ cm$^{-2}$, $p=$ 1.5 D and $d=$ 0.3 nm.

**Solution.** (a) Insert (2) with this field into (1):

$$\Delta\phi=\frac{\sigma d}{\varepsilon_0}-\frac{Np}{\varepsilon_0}\tanh\frac{p\sigma}{\varepsilon_0kT}.$$

The derivative with respect to $\sigma$ is

$$\frac1C=\frac{d}{\varepsilon_0}-\frac{Np^2}{\varepsilon_0^2kT}\,\mathrm{sech}^2\frac{p\sigma}{\varepsilon_0kT}
=\frac{d}{\varepsilon_0}\left[1-g\,\mathrm{sech}^2\frac{p\sigma}{\varepsilon_0kT}\right].\tag{3}$$

(b) The bracket is smallest at $\sigma=0$, where it equals $1-g$. A negative capacity therefore occurs if and only if $g>1$. The bracket is then negative as long as $\cosh^2(p\sigma/\varepsilon_0kT)<g$, that is, for

$$|\sigma|<\sigma_c=\frac{\varepsilon_0kT}{p}\,\mathrm{arcosh}\sqrt g .$$

At $|\sigma|=\sigma_c$ the inverse capacity passes through zero and $C$ diverges.

(c) The model layer has $g=$ 22.8, which is above the threshold. Its capacity is negative for $|\sigma|$ below $\sigma_c=$ 0.0165 C/m², and at zero charge it is −0.00136 F/m².

The origin of the sign can be read from (1). An added charge $\delta\sigma$ raises the potential drop by $\delta\sigma\,d/\varepsilon_0$, while the dipoles it turns lower the drop by $Np\,\delta m/\varepsilon_0$. For $g>1$ and small charge the second change is the larger one.

## Problem 4: The depolarising field restored

Now let the dipoles feel the mean field of Problem 1, $F=E=\Delta\phi/d$. Find $C$, show that it is positive, and locate its maximum.

**Solution.** Solve (1) for the charge and insert (2):

$$\sigma=\frac{\varepsilon_0\Delta\phi}{d}+\frac{Np}{d}\tanh\frac{p\Delta\phi}{d\,kT}.$$

The derivative with respect to $\Delta\phi$ is

$$C=\frac{\varepsilon_0}{d}+\frac{Np^2}{d^2kT}\,\mathrm{sech}^2\frac{p\Delta\phi}{d\,kT}
=\frac{\varepsilon_0}{d}\left[1+g\,\mathrm{sech}^2\frac{p\Delta\phi}{d\,kT}\right].\tag{4}$$

Both terms are positive for every $g>0$, so $C>0$ at every potential. The charge rises steadily with $\Delta\phi$, and each charge belongs to one potential.

The capacity has a hump at $\Delta\phi=0$, where $m=0$. Its height is $(1+g)\,\varepsilon_0/d$, which is 0.701 F/m² for the model layer of Problem 3. For large $|\Delta\phi|$ the dipoles saturate and $C$ falls to $\varepsilon_0/d$, here 0.0295 F/m².

The coupling $g$ that made the capacity negative in (3) now makes the hump high. Turning dipoles still oppose the field of the charges, but the field that turns them shrinks as they do so.

## Problem 5: The missing energy

Let the dipoles feel a fraction $\lambda$ of the depolarising field, with $0\le\lambda\le1$:

$$F=\frac{1}{\varepsilon_0}\left(\sigma-\lambda\frac{Npm}{d}\right).$$

(a) Find the free energy per area from which this model follows, and identify the term that Problem 3 leaves out.
(b) Find the smallest $\lambda$ that prevents a negative capacity.
(c) Show what a negative capacity means for a uniformly charged surface.

**Solution.** (a) The field energy per area is $\varepsilon_0E^2d/2=(\sigma d-Npm)^2/(2\varepsilon_0d)$. Expand the square, give the term in $m^2$ the factor $\lambda$, and add the ideal mixing free energy of the two states:

$$f=\frac{\sigma^2d}{2\varepsilon_0}-\frac{Npm\,\sigma}{\varepsilon_0}+\lambda\frac{(Npm)^2}{2\varepsilon_0d}
+NkT\left[\frac{1+m}{2}\ln\frac{1+m}{2}+\frac{1-m}{2}\ln\frac{1-m}{2}\right].$$

The derivative of the square bracket with respect to $m$ is $\mathrm{artanh}\,m$. Setting $\partial f/\partial m=0$ at fixed $\sigma$ gives

$$\mathrm{artanh}\,m=\frac{p\sigma}{\varepsilon_0kT}-\lambda g\,m=\frac{pF}{kT},$$

which is (2) with the stated field. The second derivative $\partial^2f/\partial m^2$ is positive, so the solution is a minimum. At this minimum $df/d\sigma=\partial f/\partial\sigma=(\sigma d-Npm)/\varepsilon_0$, which is the potential drop (1).

Problem 3 is the case $\lambda=0$. It leaves out $(Npm)^2/(2\varepsilon_0d)$, the energy of the dipoles in each other's mean field. Problem 4 is the case $\lambda=1$ and keeps the full field energy.

(b) Write $s=1-m^2=\mathrm{sech}^2(pF/kT)$. Differentiating the condition for $m$ with respect to $\sigma$ gives

$$\frac{dm}{d\sigma}=\frac{p}{\varepsilon_0kT}\,\frac{s}{1+\lambda gs}.$$

With (1) this yields

$$\frac1C=\frac{d}{\varepsilon_0}\left[1-\frac{gs}{1+\lambda gs}\right]=\frac{d}{\varepsilon_0}\,\frac{1-(1-\lambda)gs}{1+\lambda gs}.\tag{5}$$

For $\lambda=0$ this is (3), and for $\lambda=1$ it is (4). Since $s$ reaches its largest value $1$ at $\sigma=0$, the capacity is positive and finite at every charge if and only if $(1-\lambda)g<1$. For $g>1$ this means

$$\lambda>1-\frac1g .$$

For the model layer the bound is 0.956. At least this fraction of the depolarising field has to act on the dipoles.

(c) Because $df/d\sigma=\Delta\phi$ at the minimum, the minimised free energy has the curvature $d^2f/d\sigma^2=1/C$. Take two patches of equal area on one metal, each large enough that the energy of their common boundary can be left out. Move the charge $\delta$ per area from one patch to the other. To second order in $\delta$, the sum of the two free energies per area changes by

$$f(\sigma+\delta)+f(\sigma-\delta)-2f(\sigma)=\frac{\delta^2}{C}.$$

For $C<0$ the free energy falls. The uniformly charged surface is then unstable against splitting into patches of unequal charge.

## Problem 6: A chemical bias

Let the state $+p$ lie lower than the state $-p$ by a non-electrostatic energy $2w$ when $F=0$. Repeat Problems 3 and 4, and find the orientation at a given charge when the full depolarising field acts.

**Solution.** The state energies become $-pF-w$ and $+pF+w$. The Boltzmann average is again a hyperbolic tangent, with a shifted argument:

$$m=\tanh x,\qquad x=\frac{pF+w}{kT}.$$

The bias does not depend on charge, so the differentiations run as before.

With $F=\sigma/\varepsilon_0$:

$$\frac1C=\frac{d}{\varepsilon_0}\left[1-g\,\mathrm{sech}^2\frac{p\sigma/\varepsilon_0+w}{kT}\right].\tag{6}$$

With $F=\Delta\phi/d$:

$$C=\frac{\varepsilon_0}{d}\left[1+g\,\mathrm{sech}^2\frac{p\Delta\phi/d+w}{kT}\right].\tag{7}$$

In both cases the extremum sits where $x=0$, the state of zero net orientation. With $m=0$ the depolarising field vanishes, so both models place it at the same charge and potential:

$$\sigma^*=-\frac{\varepsilon_0w}{p},\qquad \Delta\phi^*=-\frac{wd}{p}.\tag{8}$$

The bias moves the catastrophe along the charge axis and leaves the threshold $g>1$ as it was.

For the second model at given $\sigma$, multiply the mean field of Problem 1 by $p/kT$ to get $pE/kT=p\sigma/(\varepsilon_0kT)-g\tanh x$. Adding $w/kT$ gives

$$x+g\tanh x=\frac{w+p\sigma/\varepsilon_0}{kT}.\tag{9}$$

The left side rises steadily from $-\infty$ to $+\infty$, so there is one solution for each charge. The potential drop follows as $\Delta\phi=(kTx-w)\,d/p$.

At zero charge and $w>0$ the solution $x$ is positive. Since $\tanh x<x$ for positive $x$, equation (9) then implies

$$m<\frac{w}{(1+g)\,kT}.$$

Without the depolarising field the orientation at zero charge would be $\tanh(w/kT)$.

## Problem 7: Water on Ag(111)

The (111) face of a silver contact film is covered by a water layer. Model the layer with the values of Problem 3. In the model the oxygen end of each molecule is negative and the hydrogen end positive, so the state $+p$ has its oxygen end towards the metal. Let this state be favoured by an assumed energy $2w=$ 0.1 eV.

(a) Locate the state of zero net orientation.
(b) Compare the two models at zero charge.
(c) Tabulate the capacity at several charges, and find the width of the hump.

**Solution.** (a) Equation (8) gives $\sigma^*=$ −0.0142 C/m² and $\Delta\phi^*=$ −0.480 V. The metal has to be charged negatively to undo the preference for oxygen towards the metal.

(b) The bias is $w/kT=$ 1.93.

If the dipoles feel $\sigma/\varepsilon_0$ alone, the net orientation at zero charge is 0.959, and the potential drop is −5.42 V. By (6) the capacity is negative from $\sigma=$ −0.0306 C/m² to 0.00227 C/m². This interval contains the uncharged surface, so this bias does not remove the catastrophe there.

If they feel the mean field, (9) gives $x=$ 0.0816 and the net orientation 0.0814. The potential drop is −0.460 V. The depolarising field of the first few oriented molecules already opposes most of the bias, and the layer stays close to zero net orientation. The hump lies 0.0203 V below the potential of zero charge.

(c) For the mean-field model, (9) supplies $x$ and (7) the capacity. The last column follows from (6).

| $\sigma$ (C/m²) | $m$, mean field | $\Delta\phi$ (V), mean field | $C$ (F/m²), mean field | $C$ (F/m²), field $\sigma/\varepsilon_0$ alone |
|---|---|---|---|---|
| −0.1 | −0.491 | −0.614 | 0.539 | 0.0295 |
| −0.0142 | 0 | −0.480 | 0.701 | −0.00136 |
| 0 | 0.0814 | −0.460 | 0.697 | −0.0358 |
| 0.1 | 0.650 | −0.288 | 0.417 | 0.0295 |

The mean-field capacity is positive in every row and largest at $\sigma^*$. It is larger at −0.1 C/m² than at +0.1 C/m², because the negative charge lies closer to $\sigma^*$. In the last column the two outer charges have saturated the dipoles, and the capacity there is $\varepsilon_0/d$ to the figures shown.

The part of (7) above $\varepsilon_0/d$ falls to half its peak where $\mathrm{sech}^2x=1/2$, that is, at $|x|=\mathrm{arcosh}\sqrt2$. The full width of the hump at half height is therefore

$$\frac{2d\,kT}{p}\,\mathrm{arcosh}\sqrt2,$$

which is 0.438 V.

These numbers belong to the model layer with its assumed $N$, $p$, $d$ and $w$, and they are not measured properties of the silver surface. For any positive values of these four parameters, under the conventions above, the mean-field model gives a positive capacity with its hump at $\sigma^*=-\varepsilon_0w/p$.